# Weak localization in three dimensions and its temperature exponent: test program

```python
"""
Weak localization in three dimensions with dephasing rate 1/tau_phi = A*T**p.
Result under test:
    dsigma(T) - dsigma(0) = e^2/(2 pi^2 hbar L_phi),  L_phi = sqrt(D tau_phi),
which varies as T**(p/2).  D: diffusion constant, ell: mean free path,
tau: elastic scattering time, both spins included, no spin-orbit scattering.
Microscopic tests use hbar = m = e = k_F = 1; the example uses SI inside.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from mpmath import zeta

pi = np.pi
BASE_X, BASE_W = np.polynomial.legendre.leggauss(400)


def nodes(a, b):
    """Gauss-Legendre nodes and weights on [a, b]."""
    return 0.5*(b - a)*BASE_X + 0.5*(a + b), 0.5*(b - a)*BASE_W


# ---- Green-function integrals for a parabolic band, white-noise disorder ----
tau_m = 100.0                       # equals k_F*ell in these units
half_width = 0.5/tau_m
e_fermi = 0.5
dos = 1/(2*pi**2)                   # per spin
diff_m = tau_m/3
u, wu = nodes(-np.arcsinh(1/half_width), np.arcsinh(1e4/half_width))
k = 1 + half_width*np.sinh(u)       # fine grid near the Fermi surface
wk = wu*half_width*np.cosh(u)
mu, wmu = np.polynomial.legendre.leggauss(60)

im_green = -half_width/((e_fermi - k**2/2)**2 + half_width**2)
kubo = (2/pi)*np.sum(wk*k**2*(k**2/3)*im_green**2)/(2*pi**2)
drude = tau_m/(3*pi**2)             # n e^2 tau/m with n = k_F^3/(3 pi^2)
assert abs(kubo/drude - 1) < 3e-3

for x in (0.1, 0.5, 1.0, 2.0):      # x = q*ell
    q = x/tau_m
    K, M = k[:, None], mu[None, :]
    weight = wk[:, None]*wmu[None, :]*K**2/(4*pi**2)
    xi_a = K**2/2 + q**2/8 + K*q*M/2 - e_fermi
    xi_b = K**2/2 + q**2/8 - K*q*M/2 - e_fermi
    g_ret = 1/(-xi_a + 1j*half_width)
    g_adv = 1/(-xi_b - 1j*half_width)
    rung = np.sum(weight*g_ret*g_adv)/(2*pi*dos*tau_m)
    assert abs(rung - np.arctan(x)/x) < 3e-3
    velocities = (q**2/4 - K**2)/3  # v.v'/3 for momenta q/2+k and q/2-k
    vertex = np.sum(weight*velocities*abs(g_ret)**2*abs(g_adv)**2)
    predicted = -4*pi*dos*diff_m*tau_m**2*np.arctan(x)/x
    assert abs(vertex/predicted - 1) < 5e-3


# ---- full ladder (three or more scatterers), beyond the diffusion limit ----
def one_minus_rung(x, g):
    """1 - I for x = q*ell and g = tau/tau_phi, free of cancellation."""
    y = x/(1 + g)
    f = np.where(y < 0.02, y**2/3 - y**4/5 + y**6/7, 1 - np.arctan(y)/y)
    return (g + f)/(1 + g)


def ladder_slope(g):
    """[S(g)-S(0)]/sqrt(g), S = integral of x^2 I^3/(1-I).

    One factor I is the velocity factor, dephased here like a rung. The small
    deviation from the diffusion value depends on this choice in size and sign.
    """
    s, w = nodes(np.log(1e-8), np.log(1e7))
    x = np.exp(s)
    a, b = one_minus_rung(x, g), one_minus_rung(x, 0.0)
    return np.sum(w*x**3*((1 - a)**3/a - (1 - b)**3/b))/np.sqrt(g)


universal = -1.5*pi*np.sqrt(3)      # coefficient of the diffusion pole alone
err_large = abs(ladder_slope(1e-4)/universal - 1)
err_small = abs(ladder_slope(1e-6)/universal - 1)
assert err_small < 0.01 and err_small < 0.2*err_large


# ---- interference of time-reversed paths on a disordered cubic lattice ----
def backscatter_ratio(with_flux, samples, seed):
    """P(k -> -k) over P(k -> k'), k' being k with one or two components reversed."""
    rng = np.random.default_rng(seed)
    size = 10
    n_sites = size**3
    site = np.arange(n_sites).reshape(size, size, size)
    comp = np.array([1, 2, 3, 4, -4, -3, -2, -1])
    wave = np.exp(2j*pi*np.outer(np.arange(size), comp)/size)/np.sqrt(size)
    waves = np.kron(np.kron(wave, wave), wave)
    label = np.arange(512).reshape(8, 8, 8)
    back, other = [], []
    for _ in range(samples):
        ham = np.zeros((n_sites, n_sites), complex if with_flux else float)
        for axis in range(3):
            nb = np.roll(site, -1, axis).ravel()
            hop = -np.ones(n_sites)
            if with_flux:
                hop = hop*np.exp(1j*rng.uniform(-1, 1, n_sites))
            ham[site.ravel(), nb] = hop
        ham = ham + ham.conj().T
        ham[np.diag_indices(n_sites)] = 4*(rng.random(n_sites) - 0.5)
        energy, vec = np.linalg.eigh(ham)
        amp = vec.conj().T @ waves
        for time in (12.0, 18.0, 24.0):
            moved = np.exp(-1j*energy*time)[:, None]*amp
            for flips in range(1, 8):
                axes = [a for a in range(3) if flips >> a & 1]
                partner = np.flip(label, axes).ravel()
                overlap = np.sum(amp[:, partner].conj()*moved, axis=0)
                target = back if flips == 7 else other
                target.append(np.mean(abs(overlap)**2))
    return np.mean(back)/np.mean(other)


ratio_real = backscatter_ratio(False, 4, 1)
ratio_flux = backscatter_ratio(True, 2, 2)
assert abs(ratio_real - 2) < 0.2    # speckle noise is a few per cent
assert abs(ratio_flux - 1) < 0.15

# ---- example: heavily doped n-type silicon, rough typical values ----
density = 1e26                      # m^-3
mobility = 90e-4                    # m^2/(V s)
valleys = 6
m_long, m_trans = 0.98, 0.19        # in electron masses
rate_ref, t_ref, p_main = 1e10, 4.0, 1.5
m_dos = (m_long*m_trans**2)**(1/3)
m_cond = 3/(1/m_long + 2/m_trans)
k_fermi = (3*pi**2*density/valleys)**(1/3)
fermi_energy = (sc.hbar*k_fermi)**2/(2*m_dos*sc.m_e)
D = 2*fermi_energy*mobility/(3*sc.e)    # Einstein relation, degenerate gas
tau = mobility*m_cond*sc.m_e/sc.e
ell = np.sqrt(3*D*tau)
sigma0 = density*sc.e*mobility


def rate(T, p):
    return rate_ref*(T/t_ref)**p


def wl_closed(r):
    return sc.e**2/(2*pi**2*sc.hbar*np.sqrt(D/r))


def wl_integral(r):
    """dsigma(r)-dsigma(0) from the momentum integral with q < 1/ell."""
    s, w = nodes(np.log(1e-8*np.sqrt(r/D)), np.log(1/ell))
    q = np.exp(s)
    change = 1/(D*q**2) - 1/(D*q**2 + r)
    total = np.sum(w*q*4*pi*q**2*change)/(2*pi)**3
    return 2*sc.e**2*D/(pi*sc.hbar)*total


def slope(f, T):
    return np.log(f(2*T)/f(T))/np.log(2)


for r in (1e9, 1e10, 1e11):
    l_phi = np.sqrt(D/r)
    cut = wl_closed(r)*(2/pi)*np.arctan(l_phi/ell)
    assert abs(wl_integral(r)/cut - 1) < 1e-6
    first_order = 1 - 2*ell/(pi*l_phi)
    assert abs(wl_integral(r)/wl_closed(r) - first_order) < 1e-3
# return probability; time in units of tau_phi, t = s^2 removes the root
loop = quad(lambda s: -2*np.expm1(-s*s)/s**2, 0, 1)[0]
loop += quad(lambda s: -2*np.expm1(-s*s)/s**2, 1, np.inf)[0]
r = rate_ref
loop_sigma = 2*sc.e**2*D/(pi*sc.hbar)*loop*np.sqrt(r)/(4*pi*D)**1.5/r*r
assert abs(loop_sigma/wl_closed(r) - 1) < 1e-6
for p in (1.0, 1.5, 2.0, 3.0):
    assert abs(slope(lambda T: wl_integral(rate(T, p)), 0.01) - p/2) < 2e-3


# saturated dephasing: the first temperature dependence has exponent p
def saturated(T):
    base = rate_ref*1e-3
    return wl_integral(base*(1 + T**p_main)) - wl_integral(base)


sat_slope = slope(saturated, 0.01)
assert abs(sat_slope - p_main) < 0.01

# valley mixing: the slowest ladder mode diffuses with the averaged D
inv_mass = np.array([1/m_long, 1/m_trans, 1/m_trans])
d_axes = D*inv_mass/np.mean(inv_mass)
tensors = [np.roll(d_axes, i) for i in (0, 0, 1, 1, 2, 2)]
q_vec = np.array([0.8, 0.6, 0.0])*0.01/ell
loss = np.array([tau*np.sum(d*q_vec**2) for d in tensors])
mix = 0.1                           # intervalley share of the scattering
stay = (1 - mix - mix/5)*np.eye(6) + mix/5*np.ones((6, 6))
gaps = np.sort(1 - np.linalg.eigvals(np.diag(1 - loss) @ stay).real)
assert abs(gaps[0]/(tau*D*np.sum(q_vec**2)) - 1) < 0.01
assert gaps[1] > 100*gaps[0]
# unmixed valleys: direction average against the determinant formula
aniso = D**1.5/np.sqrt(np.prod(d_axes))
direct = quad(lambda c: (d_axes[0]*c*c/D + d_axes[1]*(1 - c*c)/D)**-1.5,
              0, 1)[0]
assert abs(direct/aniso - 1) < 1e-6


# thermal smearing at fixed density, tau proportional to E^(-1/2)
def filling(chem, t):
    f = lambda s: 3*s*s*expit((chem - s*s)/t)
    return quad(f, 0, 1)[0] + quad(f, 1, 2)[0] - 1


t_test = 0.05
chem = brentq(filling, 0.9, 1.1, args=(t_test,))
smeared = t_test*np.log1p(np.exp(chem/t_test))
assert abs(smeared - (1 - pi**2*t_test**2/12)) < 3e-5


def smear(T):
    return -sigma0*pi**2/12*(sc.k*T/fermi_energy)**2


# standard interaction term at zero Hartree parameter, a size estimate only
c_int = -np.sqrt(pi/8)*float(zeta(0.5))


def interaction(T):
    inverse_length = np.sqrt(sc.k*T/(sc.hbar*D))
    return sc.e**2/(4*pi**2*sc.hbar)*c_int*4/3*inverse_length


def wl(T, p=p_main):
    return wl_closed(rate(T, p))


# ---- printed numbers ----
print(f"backscattering ratio, time reversal kept: {ratio_real:.2f}")
print(f"backscattering ratio, random flux: {ratio_flux:.2f}")
print(f"full-ladder coefficient error, tau/tau_phi=1e-4: {err_large:.4f}")
print(f"full-ladder coefficient error, tau/tau_phi=1e-6: {err_small:.4f}")
print(f"exponent with saturated dephasing, p=1.5: {sat_slope:.3f}")
print(f"donor electron density: {density*1e-6:.1e} cm^-3")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs; valleys: {valleys}")
print(f"masses, longitudinal/transverse: {m_long}/{m_trans} m_e")
print(f"masses, density-of-states/conductivity: {m_dos:.3f}/{m_cond:.3f} m_e")
print(f"Fermi wave number: {k_fermi*1e-9:.3f} nm^-1")
print(f"Fermi energy: {fermi_energy/sc.e*1e3:.1f} meV")
print(f"elastic time tau: {tau*1e15:.1f} fs")
print(f"diffusion constant D: {D*1e4:.2f} cm2/s")
print(f"mean free path ell: {ell*1e9:.2f} nm")
print(f"k_F*ell: {k_fermi*ell:.2f}; 1/(k_F*ell)^2: {(k_fermi*ell)**-2:.3f}")
print(f"Drude conductivity: {sigma0/100:.0f} S/cm")
print(f"dephasing rate at {t_ref:.0f} K: {rate_ref:.1e} s^-1; p = {p_main}")
dsig0 = -sc.e**2/(pi**3*sc.hbar*ell)
print(f"dsigma(0) with cutoff 1/ell: {dsig0/100:.1f} S/cm")
print("WL = dsigma(T)-dsigma(0); INT = interaction; SM = thermal smearing")
for T in (1.0, 2.0, 4.0, 8.0, 16.0):
    r = rate(T, p_main)
    print(f"T={T:.0f} K: tau_phi={1e12/r:.1f} ps, "
          f"L_phi={np.sqrt(D/r)*1e9:.0f} nm, WL={wl(T)/100:.3f}, "
          f"INT={interaction(T)/100:.3f}, SM={smear(T)/100:.4f} S/cm")
au_sigma = sc.e**2/(sc.hbar*sc.physical_constants["Bohr radius"][0])
print(f"WL at 4 K in atomic units: {wl(4.0)/au_sigma:.3e} e^2/(hbar a0)")
print(f"WL at 4 K over Drude conductivity: {wl(4.0)/sigma0:.2e}")
print(f"INT/WL at 4 K: {interaction(4.0)/wl(4.0):.2f}")
for p in (2.0, 3.0):
    print(f"p={p:.0f}: WL at 1, 4, 16 K = {wl(1.0, p)/100:.3f}, "
          f"{wl(4.0, p)/100:.3f}, {wl(16.0, p)/100:.3f} S/cm")
cut_slope = slope(lambda T: wl_integral(rate(T, p_main)), 4.0)
sum_slope = slope(lambda T: wl(T) + interaction(T), 4.0)
print(f"exponent 4-8 K, WL with cutoff: {cut_slope:.3f}")
print(f"exponent 4-8 K, WL + INT: {sum_slope:.3f}")
l4 = np.sqrt(D/rate_ref)
cut4 = wl_integral(rate_ref)/wl_closed(rate_ref) - 1
print(f"finite-cutoff change of WL at 4 K: {100*cut4:.2f} %")
print(f"anisotropy factor of one unmixed valley: {aniso:.3f}")
print(f"WL factor if all valleys were unmixed: {valleys*aniso:.2f}")
for T in (1.0, 4.0):
    field = sc.hbar*rate(T, p_main)/(4*sc.e*D)
    print(f"field hbar/(4 e L_phi^2) at {T:.0f} K: {field*1e3:.3f} mT")
print(f"k_B T tau_phi/hbar at 4 K: {sc.k*4.0/(sc.hbar*rate_ref):.1f}")
print("tests ok")
```

Printed output:

```
backscattering ratio, time reversal kept: 2.00
backscattering ratio, random flux: 1.00
full-ladder coefficient error, tau/tau_phi=1e-4: 0.0015
full-ladder coefficient error, tau/tau_phi=1e-6: 0.0002
exponent with saturated dephasing, p=1.5: 1.499
donor electron density: 1.0e+20 cm^-3
mobility: 90 cm2/Vs; valleys: 6
masses, longitudinal/transverse: 0.98/0.19 m_e
masses, density-of-states/conductivity: 0.328/0.260 m_e
Fermi wave number: 0.790 nm^-1
Fermi energy: 72.5 meV
elastic time tau: 13.3 fs
diffusion constant D: 4.35 cm2/s
mean free path ell: 4.16 nm
k_F*ell: 3.29; 1/(k_F*ell)^2: 0.092
Drude conductivity: 1442 S/cm
dephasing rate at 4 K: 1.0e+10 s^-1; p = 1.5
dsigma(0) with cutoff 1/ell: -18.9 S/cm
WL = dsigma(T)-dsigma(0); INT = interaction; SM = thermal smearing
T=1 K: tau_phi=800.0 ps, L_phi=590 nm, WL=0.209, INT=1.305, SM=-0.0017 S/cm
T=2 K: tau_phi=282.8 ps, L_phi=351 nm, WL=0.352, INT=1.846, SM=-0.0067 S/cm
T=4 K: tau_phi=100.0 ps, L_phi=209 nm, WL=0.591, INT=2.611, SM=-0.0268 S/cm
T=8 K: tau_phi=35.4 ps, L_phi=124 nm, WL=0.995, INT=3.692, SM=-0.1073 S/cm
T=16 K: tau_phi=12.5 ps, L_phi=74 nm, WL=1.673, INT=5.222, SM=-0.4292 S/cm
WL at 4 K in atomic units: 1.286e-05 e^2/(hbar a0)
WL at 4 K over Drude conductivity: 4.10e-04
INT/WL at 4 K: 4.41
p=2: WL at 1, 4, 16 K = 0.148, 0.591, 2.365 S/cm
p=3: WL at 1, 4, 16 K = 0.074, 0.591, 4.731 S/cm
exponent 4-8 K, WL with cutoff: 0.737
exponent 4-8 K, WL + INT: 0.550
finite-cutoff change of WL at 4 K: -1.27 %
anisotropy factor of one unmixed valley: 1.420
WL factor if all valleys were unmixed: 8.52
field hbar/(4 e L_phi^2) at 1 K: 0.473 mT
field hbar/(4 e L_phi^2) at 4 K: 3.784 mT
k_B T tau_phi/hbar at 4 K: 52.4
tests ok
```
